# Conduction g factor of InSb from the eight-band Kane model: test program

```python
"""Conduction-band g factor of the eight-band Kane model in a magnetic field.

Result under test (limit of small field B):
    g* = 2 - 2 Ep Delta / (3 Eg (Eg + Delta))
Eg: gap, Delta: spin-orbit splitting of the valence edge, Ep = 2 m0 P^2/hbar^2:
Kane energy, P: momentum matrix element. Electron charge is -e, and
K = -i grad + e A/hbar. Energies in eV, lengths in nm, fields in tesla.
The conduction edge is the zero of energy. The formulas are compared with
direct diagonalization of the full Hamiltonian in an oscillator basis.
A p-like triplet is a tuple (energy of its j=3/2 level, splitting, Ep).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

HB2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
MU_B = const.physical_constants["Bohr magneton in eV/T"][0]
KB = const.k / const.e                                       # eV/K

SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
L = np.zeros((3, 3, 3), dtype=complex)        # orbital moment in basis X, Y, Z
for k, i, j in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[k, i, j] = -1j
    L[k, j, i] = 1j
L_SIGMA = sum(np.kron(L[k], SIGMA[k]) for k in range(3))


def valence_block(e32, delta):
    """Spin-orbit Hamiltonian of one p-like triplet with spin."""
    return e32 * np.eye(6) + delta * (L_SIGMA - np.eye(6)) / 3


def kane(K, K2, zeeman, triplets, free=True):
    """Full Hamiltonian; free=False drops bare kinetic and spin terms of p bands."""
    m = K2.shape[0]
    n_orb = 1 + 3 * len(triplets)
    bare = np.eye(n_orb) if free else np.diag([1.0] + [0.0] * (n_orb - 1))
    H = np.kron(np.kron(bare, np.eye(2)), HB2M * K2).astype(complex)
    H += np.kron(np.kron(bare, zeeman), np.eye(m))
    for t, (e32, delta, ep) in enumerate(triplets):
        s = 1 + 3 * t
        block = np.zeros((2 * n_orb, 2 * n_orb), dtype=complex)
        block[2 * s:2 * s + 6, 2 * s:2 * s + 6] = valence_block(e32, delta)
        H += np.kron(block, np.eye(m))
        P = np.sqrt(ep * HB2M)
        for i in range(3):
            c = np.zeros((n_orb, n_orb), dtype=complex)
            c[0, s + i], c[s + i, 0] = 1j * P, -1j * P
            H += np.kron(np.kron(c, np.eye(2)), K[i])
    return H


def oscillator(B, size):
    """Kinetic momenta across the field, K^2, and squared magnetic length."""
    l2 = const.hbar / (const.e * B) * 1e18
    a = np.diag(np.sqrt(np.arange(1, size)), 1)
    k1 = (a + a.T) / np.sqrt(2 * l2)
    k2 = 1j * (a - a.T) / np.sqrt(2 * l2)
    return k1, k2, np.diag((2 * np.arange(size) + 1) / l2), l2


def landau_pair(B, triplets, n=0, axis=(0, 0, 1), free=True):
    """Energies of conduction level n, spin up and down along B, at k_parallel=0."""
    size = n + 5
    b = np.array(axis, dtype=float)
    b /= np.linalg.norm(b)
    e1 = np.cross([0.0, 1.0, 0.0], b)
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(b, e1)
    k1, k2, Ksq, _ = oscillator(B, size)
    K = [e1[i] * k1 + e2[i] * k2 for i in range(3)]
    spin_b = np.einsum("i,ijk->jk", b, SIGMA)
    E, V = np.linalg.eigh(kane(K, Ksq, MU_B * B * spin_b, triplets, free))
    amp = V.reshape(1 + 3 * len(triplets), 2, size, -1)[0, :, n, :]
    spinors = np.linalg.eigh(spin_b)[1]
    weight = np.abs(spinors.conj().T @ amp)**2       # row 0: down, row 1: up
    return E[np.argmax(weight[1])], E[np.argmax(weight[0])]


def g_numeric(B, triplets, **options):
    up, down = landau_pair(B, triplets, **options)
    return (up - down) / (MU_B * B)


def roth(eg, delta, ep):
    return 2 - 2 * ep * delta / (3 * eg * (eg + delta))


def inverse_mass(E, triplets):
    return 1 + sum(ep / 3 * (2 / (E - e) + 1 / (E - e + d))
                   for e, d, ep in triplets)


def g_energy(E, triplets):
    return 2 - sum(2 * ep / 3 * (1 / (E - e) - 1 / (E - e + d))
                   for e, d, ep in triplets)


def g_level(E, triplets):
    """Level g factor at energy E, with amplitude normalization.

    Bare kinetic and spin terms of the p bands are dropped. The error is small
    for InSb, but the formula does not keep g = 2 when the splitting vanishes.
    """
    slope = -sum(ep / 3 * (2 / (E - e)**2 + 1 / (E - e + d)**2)
                 for e, d, ep in triplets)
    return g_energy(E, triplets) / (1 - E * slope / inverse_mass(E, triplets))


def band_energy(k, triplets):
    return brentq(lambda E: E - HB2M * k**2 * inverse_mass(E, triplets),
                  0, 2, xtol=1e-15)


# Rough typical low-temperature inputs for InSb
EG, DELTA, EP = 0.235, 0.81, 23.3
insb = [(-EG, DELTA, EP)]
g_star = roth(EG, DELTA, EP)
mass = 1 / inverse_mass(0, insb)

# Commutator of kinetic momenta from differentiation in the Landau gauge
x, y = sp.symbols("x y", real=True)
hb, ch, Bs = sp.symbols("hbar e B", positive=True)
f = sp.Function("f")(x, y)
Kx = lambda u: -sp.I * sp.diff(u, x)
Ky = lambda u: -sp.I * sp.diff(u, y) + ch * Bs * x / hb * u
assert sp.simplify(sp.expand(Kx(Ky(f)) - Ky(Kx(f)) + sp.I * ch * Bs / hb * f)) == 0

# Oscillator matrices obey it, and the Pauli identity fixes the spin sign.
# The last oscillator state is excluded because the basis is cut there.
k1, k2, Ksq, l2 = oscillator(1.0, 9)
assert np.allclose((k1 @ k2 - k2 @ k1)[:8, :8], -1j * np.eye(8) / l2, atol=1e-14)
sk = np.kron(SIGMA[0], k1) + np.kron(SIGMA[1], k2)
pauli = HB2M * sk @ sk - np.kron(np.eye(2), HB2M * Ksq)
pauli -= MU_B * np.kron(SIGMA[2], np.eye(9))
assert np.max(np.abs(pauli.reshape(2, 9, 2, 9)[:, :8, :, :8])) < 1e-11

# Orbital algebra, valence levels, and the resolvent used in the elimination
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
levels = np.linalg.eigvalsh(valence_block(-EG, DELTA))
assert np.allclose(levels, [-EG - DELTA] * 2 + [-EG] * 4)
resolvent = np.linalg.inv(-valence_block(-EG, DELTA))
by_projectors = ((2 * np.eye(6) + L_SIGMA) / (3 * EG)
                 + (np.eye(6) - L_SIGMA) / (3 * (EG + DELTA)))
assert np.allclose(resolvent, by_projectors, atol=1e-12)

# Main result: small-field limit, approached linearly in B
g_small = g_numeric(1e-3, insb)
assert abs(g_small - g_star) < 5e-3
dev1 = g_numeric(0.01, insb) - g_star
dev2 = g_numeric(0.02, insb) - g_star
assert abs(dev2 / dev1 - 2) < 0.02
for other in [(0.8, 0.3, 20.0), (1.5, 0.05, 25.0)]:
    assert abs(g_numeric(1e-3, [(-other[0],) + other[1:]]) - roth(*other)) < 5e-3

# Effective mass from the spacing of spin-averaged Landau levels
B = 1e-3
spacing = np.mean(landau_pair(B, insb, n=1)) - np.mean(landau_pair(B, insb))
assert abs(2 * MU_B * B / spacing / mass - 1) < 1e-3

# Controls: no spin-orbit splitting; field direction; commuting momenta
g_no_so = g_numeric(1.0, [(-EG, 0.0, EP)])
assert abs(g_no_so - 2) < 1e-7
g_111 = g_numeric(1.0, insb, axis=(1, 1, 1))
assert abs(g_111 - g_numeric(1.0, insb)) < 1e-6
kvec = np.array([0.05, 0.08, 0.03])
knorm = np.linalg.norm(kvec)
Knum = [np.array([[q]]) for q in kvec]
for free in (True, False):
    E = np.linalg.eigvalsh(kane(Knum, np.array([[knorm**2]]),
                                np.zeros((2, 2)), insb, free))
    assert abs(E[-1] - E[-2]) < 1e-12 and E[-2] - E[-3] > EG
assert abs(E[-1] - band_energy(knorm, insb)) < 1e-11

# Exact energy-dependent equation when bare p-band terms are dropped
for B, n in [(1.0, 0), (5.0, 2)]:
    Ksquare = (2 * n + 1) / oscillator(B, 2)[3]
    for sign, direct in zip((1, -1), landau_pair(B, insb, n=n, free=False)):
        root = brentq(lambda E: E - HB2M * Ksquare * inverse_mass(E, insb)
                      - sign * g_energy(E, insb) * MU_B * B / 2, 0, 2, xtol=1e-15)
        assert abs(root - direct) < 1e-11

# Splitting at finite energy; the full model differs by the small bare p terms
pair = landau_pair(0.2, insb, n=30, free=False)
g_high = (pair[0] - pair[1]) / (MU_B * 0.2)
assert abs(g_high / g_level(np.mean(pair), insb) - 1) < 1e-3
pair_full = landau_pair(0.2, insb, n=30)
g_full = (pair_full[0] - pair_full[1]) / (MU_B * 0.2)
assert abs(g_full / g_level(np.mean(pair_full), insb) - 1) < 0.02

# Remote p-like conduction triplet with assumed round parameters
REMOTE_LOW, REMOTE_SO, REMOTE_EP = 3.0, 0.4, 5.0
both = insb + [(REMOTE_LOW + REMOTE_SO, REMOTE_SO, REMOTE_EP)]
remote_shift = g_energy(0, both) - g_star
assert abs(g_numeric(1e-3, both) - g_small - remote_shift) < 1e-3


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("InSb, rough typical low-temperature inputs")
show("Gap Eg", EG, "eV")
show("Spin-orbit splitting Delta", DELTA, "eV")
show("Kane energy Ep", EP, "eV", 1)
show("Matrix element P", np.sqrt(EP * HB2M), "eV nm")
print("Main results")
show("g part from Gamma8", -2 * EP / (3 * EG), digits=2)
show("g part from Gamma7", 2 * EP / (3 * (EG + DELTA)), digits=2)
show("g* from formula", g_star, digits=2)
show("g from diagonalization, 0.001 T", g_small, digits=2)
show("g from diagonalization, Delta=0, 1 T", g_no_so, digits=4)
show("m*/m0", mass, digits=5)
print("Energies at 1 T")
show("Magnetic length", np.sqrt(l2), "nm", 2)
show("Cyclotron energy, small-field mass", 2e3 * MU_B / mass, "meV")
show("Spin splitting |g*| muB B", 1e3 * abs(g_star) * MU_B, "meV")
up, down = landau_pair(1.0, insb)
show("Full model, n=0 spin up", 1e3 * up, "meV")
show("Full model, n=0 spin down", 1e3 * down, "meV")
show("kT at 4.2 K", 1e3 * KB * 4.2, "meV")
print("Neglected effects: finite field")
for B in (1.0, 5.0):
    show(f"g of n=0 level at {B:.0f} T", g_numeric(B, insb), digits=2)
show("g at 1 T, field along [111]", g_111, digits=2)
print("Neglected effects: band filling")
for density in (1e15, 1e16, 1e17):
    kf = (3 * np.pi**2 * density * 1e-21)**(1 / 3)
    ef = band_energy(kf, insb)
    show(f"Fermi energy at {density:.0e} cm^-3", 1e3 * ef, "meV", 2)
    show(f"g at that Fermi energy", g_level(ef, insb), digits=2)
print("Neglected effects: temperature")
for T in (77, 300):
    show(f"1.5 kT at {T} K", 1.5e3 * KB * T, "meV", 2)
    show("g at that electron energy", g_level(1.5 * KB * T, insb), digits=2)
WARM_GAP = 0.17
show("Rough room-temperature gap", WARM_GAP, "eV", 2)
show("g* with that gap, naive", roth(WARM_GAP, DELTA, EP), digits=2)
print("Remote bands (assumed round parameters) and inputs")
show("Remote lower level above edge", REMOTE_LOW, "eV", 1)
show("Remote spin-orbit splitting", REMOTE_SO, "eV", 1)
show("Remote Kane energy", REMOTE_EP, "eV", 1)
show("Shift of g from remote triplet, fixed Ep, no spin-orbit coupling to valence", remote_shift)
show("Shift of g for Ep + 1 eV", roth(EG, DELTA, EP + 1) - g_star, digits=2)
show("Shift of g for Eg + 0.01 eV", roth(EG + 0.01, DELTA, EP) - g_star, digits=2)
g_free = abs(const.physical_constants["electron g factor"][0])
show("Free-electron g minus 2", g_free - 2, digits=5)
print("every check passed")
```

Running it gives:

```
InSb, rough typical low-temperature inputs
Gap Eg: 0.235 eV
Spin-orbit splitting Delta: 0.810 eV
Kane energy Ep: 23.3 eV
Matrix element P: 0.942 eV nm
Main results
g part from Gamma8: -66.10
g part from Gamma7: 14.86
g* from formula: -49.23
g from diagonalization, 0.001 T: -49.23
g from diagonalization, Delta=0, 1 T: 2.0000
m*/m0: 0.01342
Energies at 1 T
Magnetic length: 25.66 nm
Cyclotron energy, small-field mass: 8.628 meV
Spin splitting |g*| muB B: 2.850 meV
Full model, n=0 spin up: 2.865 meV
Full model, n=0 spin down: 5.608 meV
kT at 4.2 K: 0.362 meV
Neglected effects: finite field
g of n=0 level at 1 T: -47.38
g of n=0 level at 5 T: -41.50
g at 1 T, field along [111]: -47.38
Neglected effects: band filling
Fermi energy at 1e+15 cm^-3: 2.69 meV
g at that Fermi energy: -48.03
Fermi energy at 1e+16 cm^-3: 12.05 meV
g at that Fermi energy: -44.22
Fermi energy at 1e+17 cm^-3: 49.29 meV
g at that Fermi energy: -33.25
Neglected effects: temperature
1.5 kT at 77 K: 9.95 meV
g at that electron energy: -45.03
1.5 kT at 300 K: 38.78 meV
g at that electron energy: -35.83
Rough room-temperature gap: 0.17 eV
g* with that gap, naive: -73.52
Remote bands (assumed round parameters) and inputs
Remote lower level above edge: 3.0 eV
Remote spin-orbit splitting: 0.4 eV
Remote Kane energy: 5.0 eV
Shift of g from remote triplet, fixed Ep, no spin-orbit coupling to valence: -0.131
Shift of g for Ep + 1 eV: -2.20
Shift of g for Eg + 0.01 eV: 2.56
Free-electron g minus 2: 0.00232
every check passed
```
